# Oxygen-vacancy energy in ZnO between the oxygen-rich and zinc-rich limits: test program

```python
"""
Result under test: for ZnO with formation enthalpy H (eV per formula unit),
the neutral oxygen-vacancy formation energy at the zinc-rich limit minus that
at the oxygen-rich limit equals H. For an oxide M_x O_y it equals H / y.

Symbols: removal = E(defective supercell) - E(perfect supercell), in eV;
mu_O = oxygen chemical potential, with delta_mu measured from half an O2
molecule at zero kelvin; host = (metal atoms, oxygen atoms, energy) per formula
unit. The independent road minimizes the energy of a closed set of atoms over
all phase mixtures, with and without one defective supercell.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, brentq

EV = const.e
K_EV = const.k / const.e


def lowest_energy(metal_atoms, oxygen_atoms, phases):
    """Lowest energy of a closed system, by choice of phase amounts."""
    table = np.array(phases, dtype=float)
    result = linprog(table[:, 2], A_eq=table[:, :2].T,
                     b_eq=[metal_atoms, oxygen_atoms],
                     bounds=(0, None), method="highs")
    assert result.success
    return result.fun


def closed_system_cost(phases, host, units, removal, rich):
    """Energy cost of one vacancy when oxygen or metal is in excess."""
    x, y, energy = host
    metal = 1000 * x + (40 if rich == "metal" else 0)
    oxygen = 1000 * y + (40 if rich == "oxygen" else 0)
    defect_energy = units * energy + removal
    rest = lowest_energy(metal - units * x, oxygen - units * y + 1, phases)
    return rest + defect_energy - lowest_energy(metal, oxygen, phases)


# Chosen inputs; the two elemental energies only fix an arbitrary zero.
H = -3.6
e_zn = -1.5
e_o = -5.0
removal = 9.2
zno = (1, 1, e_zn + e_o + H)
elements = [(1, 0, e_zn), (0, 1, e_o)]
phases = elements + [zno]

# Formula for the two limits, compared with the closed-system minimization.
ef_o_rich = removal + e_o
ef_zn_rich = removal + e_o + H
cost_o = closed_system_cost(phases, zno, 36, removal, "oxygen")
cost_zn = closed_system_cost(phases, zno, 36, removal, "metal")
assert abs(cost_o - ef_o_rich) < 1e-6
assert abs(cost_zn - ef_zn_rich) < 1e-6
shift = cost_zn - cost_o
assert abs(shift - H) < 1e-6

# Chemical potential from its definition: energy change per added oxygen.
mu_o_excess_o = (lowest_energy(1000, 1041, phases)
                 - lowest_energy(1000, 1040, phases))
mu_o_excess_zn = (lowest_energy(1040, 1001, phases)
                  - lowest_energy(1040, 1000, phases))
assert abs(mu_o_excess_o - e_o) < 1e-6
assert abs(mu_o_excess_zn - (e_o + H)) < 1e-6

# A larger supercell with a different removal energy keeps the same shift.
removal_large = 9.1
large_o = closed_system_cost(phases, zno, 96, removal_large, "oxygen")
large_zn = closed_system_cost(phases, zno, 96, removal_large, "metal")
assert abs(large_zn - large_o - H) < 1e-6

# An M2O3 oxide: the shift is the enthalpy per oxygen atom.
H_sesqui = -9.0
sesqui = (2, 3, 2 * e_zn + 3 * e_o + H_sesqui)
sesqui_phases = elements + [sesqui]
shift_sesqui = (
    closed_system_cost(sesqui_phases, sesqui, 16, removal, "metal")
    - closed_system_cost(sesqui_phases, sesqui, 16, removal, "oxygen"))
assert abs(shift_sesqui - H_sesqui / 3) < 1e-6

# A peroxide narrows the window only if its enthalpy is below that of ZnO.
peroxide_shifts = []
peroxide_enthalpies = (-3.4, -4.0)
for H_peroxide in peroxide_enthalpies:
    trial = phases + [(1, 2, e_zn + 2 * e_o + H_peroxide)]
    found = (closed_system_cost(trial, zno, 36, removal, "metal")
             - closed_system_cost(trial, zno, 36, removal, "oxygen"))
    upper_delta_mu = min(0.0, H_peroxide - H)
    assert abs(found - (H - upper_delta_mu)) < 1e-6
    peroxide_shifts.append(found)

# Ideal O2 gas, with rough molecular data.
T = 600.0
kT = K_EV * T
bond_nm = 0.121
vibration_o2 = 0.196
mass_o2 = 32.0 * const.atomic_mass
inertia = 8.0 * const.atomic_mass * (bond_nm * 1e-9) ** 2
rotation_ev = const.hbar ** 2 / (2 * inertia) / EV
wavelength = const.h / np.sqrt(2 * np.pi * mass_o2 * const.k * T)


def delta_mu_o(pressure_torr):
    """Oxygen chemical potential per atom from the O2 gas, in eV."""
    volume = const.k * T / (pressure_torr * const.torr)
    translation = volume / wavelength ** 3
    rotation = kT / (2 * rotation_ev)
    vibration = 1 / (1 - np.exp(-vibration_o2 / kT))
    return -0.5 * kT * np.log(3 * translation * rotation * vibration)


# Partition functions from explicit sums over quantum levels.
odd_j = np.arange(1, 400, 2)
rotation_sum = np.sum((2 * odd_j + 1)
                      * np.exp(-rotation_ev * odd_j * (odd_j + 1) / kT))
assert abs(rotation_sum / (kT / (2 * rotation_ev)) - 1) < 3e-3
box = 100e-9
n = np.arange(1, 100001, dtype=float)
box_sum = np.sum(np.exp(-const.h ** 2 * n ** 2
                        / (8 * mass_o2 * box ** 2 * const.k * T)))
assert abs(box_sum / (box / wavelength) - 1) < 2e-4


def thermal_free_energy(mode_ev):
    """Vibrational free energy of one mode without its zero-point part."""
    return kT * np.log(1 - np.exp(-mode_ev / kT))


zn_metal_mode, zn_oxide_mode, o_oxide_mode = 0.017, 0.015, 0.055
for mode in (zn_metal_mode, zn_oxide_mode, o_oxide_mode, vibration_o2):
    level_sum = np.sum(np.exp(-np.arange(2000) * mode / kT))
    assert abs(-kT * np.log(level_sum) - thermal_free_energy(mode)) < 1e-10

f_zn = 3 * thermal_free_energy(zn_metal_mode)
f_zno = 3 * (thermal_free_energy(zn_oxide_mode)
             + thermal_free_energy(o_oxide_mode))
f_vacancy = -3 * thermal_free_energy(o_oxide_mode)
f_solids = f_zno - f_zn

# Finite-temperature window, again against the closed-system minimization.
atm_torr = const.atm / const.torr
p_film = 1e-3
gas_atm = delta_mu_o(atm_torr)
gas_film = delta_mu_o(p_film)
G_atm = H + f_solids - gas_atm
warm_zno = (1, 1, zno[2] + f_zno)
warm_phases = [(1, 0, e_zn + f_zn), (0, 1, e_o + gas_atm), warm_zno]
warm_removal = removal + f_vacancy
warm_o = closed_system_cost(warm_phases, warm_zno, 36, warm_removal, "oxygen")
warm_zn = closed_system_cost(warm_phases, warm_zno, 36, warm_removal, "metal")
assert abs(warm_zn - warm_o - G_atm) < 1e-6
ef_film = removal + e_o + f_vacancy + gas_film

# O2 pressure at which Zn, O2 and ZnO coexist: formula against root search.
log_p_limit = np.log10(atm_torr) + 2 * G_atm / (kT * np.log(10))
log_p_root = brentq(lambda q: H + f_solids - delta_mu_o(10.0 ** q), -120, 5)
assert abs(log_p_limit - log_p_root) < 1e-6

# Dilute-vacancy check and the neglected pressure-volume work.
fraction_static = np.exp(-ef_zn_rich / kT)
fraction_warm = np.exp(-warm_zn / kT)
assert fraction_warm < 1e-3
volume_nm3 = 0.024
pv_work = const.atm * volume_nm3 * 1e-27 / EV
assert pv_work < 1e-3 * abs(H)

hartree_ev = const.physical_constants["Hartree energy in eV"][0]
print(f"ZnO formation enthalpy (input): {H:.1f} eV per formula unit")
print(f"Zn metal energy, arbitrary zero (input): {e_zn:.1f} eV per atom")
print(f"Half O2 energy, arbitrary zero (input): {e_o:.1f} eV")
print(f"ZnO energy per formula unit: {zno[2]:.1f} eV")
print(f"Supercell energy difference, 72 atoms (input): {removal:.1f} eV")
print(f"mu_O with oxygen in excess: {mu_o_excess_o:.2f} eV")
print(f"mu_O with zinc in excess: {mu_o_excess_zn:.2f} eV")
print(f"Vacancy energy, oxygen-rich: {cost_o:.2f} eV")
print(f"Vacancy energy, zinc-rich: {cost_zn:.2f} eV")
print(f"Shift, zinc-rich minus oxygen-rich: {shift:.2f} eV")
print(f"Same shift: {shift / hartree_ev:.4f} hartree")
print(f"Same shift: {shift * EV * const.N_A / 1000:.0f} kJ/mol")
print(f"Energy difference, 192 atoms (input): {removal_large:.1f} eV")
print(f"192 atoms, oxygen-rich: {large_o:.2f} eV")
print(f"192 atoms, zinc-rich: {large_zn:.2f} eV")
print(f"192 atoms, shift: {large_zn - large_o:.2f} eV")
print(f"M2O3 model enthalpy (input): {H_sesqui:.1f} eV per formula unit")
print(f"M2O3 model shift: {shift_sesqui:.2f} eV")
for enthalpy, value in zip(peroxide_enthalpies, peroxide_shifts):
    print(f"Trial peroxide enthalpy {enthalpy:.1f} eV: shift {value:.2f} eV")
print(f"Film temperature (input): {T:.0f} K; kT = {kT:.4f} eV")
print(f"Film O2 partial pressure (input): {p_film:.0e} Torr")
print(f"O2 bond length (rough input): {bond_nm:.3f} nm")
print(f"O2 vibration quantum (rough input): {vibration_o2:.3f} eV")
print(f"Zn metal mode (rough input): {1000 * zn_metal_mode:.0f} meV")
print(f"Zn-like oxide mode (rough input): {1000 * zn_oxide_mode:.0f} meV")
print(f"O-like oxide mode (rough input): {1000 * o_oxide_mode:.0f} meV")
print(f"delta_mu_O of O2 gas at 1 atm: {gas_atm:.2f} eV")
print(f"delta_mu_O of O2 gas at film pressure: {gas_film:.2f} eV")
print(f"Thermal vibrations, ZnO minus Zn: {f_solids:.3f} eV")
print(f"Thermal vibrations, vacancy: {f_vacancy:.3f} eV")
print(f"Warm vacancy energy, O2 at 1 atm: {warm_o:.2f} eV")
print(f"Warm vacancy energy, film O2 pressure: {ef_film:.2f} eV")
print(f"Warm vacancy energy, zinc-rich: {warm_zn:.2f} eV")
print(f"Warm shift from 1 atm O2 to zinc-rich: {warm_zn - warm_o:.2f} eV")
print(f"Warm shift from film O2 to zinc-rich: {warm_zn - ef_film:.2f} eV")
print(f"log10 of formal zinc-rich O2 pressure in Torr: {log_p_limit:.1f}")
print(f"Zinc-rich vacancy site fraction, static: {fraction_static:.1e}")
print(f"Zinc-rich vacancy site fraction, warm: {fraction_warm:.1e}")
print(f"ZnO volume per formula unit (rough input): {volume_nm3:.3f} nm^3")
print(f"Pressure-volume work at 1 atm: {pv_work:.1e} eV")
print("checks complete")
```

Printed output:

```
ZnO formation enthalpy (input): -3.6 eV per formula unit
Zn metal energy, arbitrary zero (input): -1.5 eV per atom
Half O2 energy, arbitrary zero (input): -5.0 eV
ZnO energy per formula unit: -10.1 eV
Supercell energy difference, 72 atoms (input): 9.2 eV
mu_O with oxygen in excess: -5.00 eV
mu_O with zinc in excess: -8.60 eV
Vacancy energy, oxygen-rich: 4.20 eV
Vacancy energy, zinc-rich: 0.60 eV
Shift, zinc-rich minus oxygen-rich: -3.60 eV
Same shift: -0.1323 hartree
Same shift: -347 kJ/mol
Energy difference, 192 atoms (input): 9.1 eV
192 atoms, oxygen-rich: 4.10 eV
192 atoms, zinc-rich: 0.50 eV
192 atoms, shift: -3.60 eV
M2O3 model enthalpy (input): -9.0 eV per formula unit
M2O3 model shift: -3.00 eV
Trial peroxide enthalpy -3.4 eV: shift -3.60 eV
Trial peroxide enthalpy -4.0 eV: shift -3.20 eV
Film temperature (input): 600 K; kT = 0.0517 eV
Film O2 partial pressure (input): 1e-03 Torr
O2 bond length (rough input): 0.121 nm
O2 vibration quantum (rough input): 0.196 eV
Zn metal mode (rough input): 17 meV
Zn-like oxide mode (rough input): 15 meV
O-like oxide mode (rough input): 55 meV
delta_mu_O of O2 gas at 1 atm: -0.61 eV
delta_mu_O of O2 gas at film pressure: -0.96 eV
Thermal vibrations, ZnO minus Zn: -0.082 eV
Thermal vibrations, vacancy: 0.066 eV
Warm vacancy energy, O2 at 1 atm: 3.65 eV
Warm vacancy energy, film O2 pressure: 3.30 eV
Warm vacancy energy, zinc-rich: 0.58 eV
Warm shift from 1 atm O2 to zinc-rich: -3.07 eV
Warm shift from film O2 to zinc-rich: -2.72 eV
log10 of formal zinc-rich O2 pressure in Torr: -48.7
Zinc-rich vacancy site fraction, static: 9.1e-06
Zinc-rich vacancy site fraction, warm: 1.3e-05
ZnO volume per formula unit (rough input): 0.024 nm^3
Pressure-volume work at 1 atm: 1.5e-05 eV
checks complete
```
